# Why Internal-Oxide Particles Grow with Depth Behind a Slowing Front: a numerical check

```python
"""Internal oxidation with separate nucleation events (Bohm-Kahlweit picture).

Result under test: for a parabolically slowing front and a fixed nucleation
threshold, the spacing of precipitate planes is proportional to depth X.
With cubic collection cells, radius = g*X*(3*f/(4*pi))**(1/3), where
g = mean logarithm of the ratio of successive depths and f = oxide fraction.
The radii only set a scale: g comes from planar sinks that take up solute at
once, and new spheres in cubic cells cannot match that uptake.

D_O, D_B: oxygen and solute diffusivities; c_S: surface oxygen fraction;
c_B0: initial solute fraction; nu: oxygen atoms per solute atom in the oxide.
The planar simulation uses one grid cell as length unit and D_O = 1.
Its oxygen variable is c_O/(nu*c_B0), its solute variable c_B/c_B0.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import erf, erfcx

# Rough rounded inputs: dilute Ge in Cu, forming GeO2
temperature = 1200.0             # K
D_O = 1500.0                     # um^2/s
D_B = 0.30                       # um^2/s
c_S = 1.0e-4
c_B0 = 0.010
nu = 2
K_threshold = 1.0e-12            # atomic-fraction product
K_solubility = 1.0e-16           # atomic-fraction product
volume_oxide = 0.048             # nm^3 per GeO2 unit
volume_metal = 0.012             # nm^3 per metal atom
interface_energy = 0.75          # J/m^2

delta = D_B / D_O
demand = nu * c_B0 / c_S
local_length_ratio = demand * delta
oxygen_scale = nu * c_B0 * delta
kappa = K_threshold / (c_B0 * oxygen_scale**nu)

# Uniform cells where planes form; widening cells represent the far alloy.
uniform_cells = 1200
widths = np.concatenate((np.ones(uniform_cells), 1.08**np.arange(1, 111)))
centres = np.cumsum(widths) - widths / 2
cell_count = len(widths)
conductance = 1 / np.diff(centres)
right = np.append(conductance, 0.0)
left_solute = np.insert(conductance, 0, 0.0)
seed_depth = 60
stop_depth = 1120


def grow_planes(threshold, step_fraction, speed=None):
    """Fixed surface oxygen if speed is None; otherwise fixed oxygen flux."""
    surface_conductance = 2 / widths[0] if speed is None else 0.0
    left_oxygen = left_solute.copy()
    left_oxygen[0] = surface_conductance
    precipitate = np.arange(cell_count) < seed_depth
    oxygen_empty = np.zeros(cell_count, dtype=bool)
    solute = np.where(precipitate, 0.0, 1.0)
    deposit = np.where(precipitate, widths, 0.0)
    slope = 1 / (demand * seed_depth) if speed is None else speed
    oxygen = slope * np.clip(seed_depth - centres, 0, None)
    time = demand * seed_depth**2 / 2 if speed is None else 0.0
    solves = 0
    while centres[precipitate].max() < stop_depth:
        if speed is None:
            local_time = 2 * local_length_ratio * time
            supply_rate = surface_conductance / demand
        else:
            local_time = delta / speed**2
            supply_rate = speed
        dt = step_fraction * local_time
        diag_o = widths + dt * (left_oxygen + right)
        diag_s = widths + dt * delta * (left_solute + right)
        base = np.zeros((6, 2 * cell_count))
        base[3, 0::2] = diag_o
        base[3, 1::2] = diag_s
        base[1, 2::2] = -dt * right[:-1]
        base[1, 3::2] = -dt * delta * right[:-1]
        base[5, 0:-2:2] = -dt * left_oxygen[1:]
        base[5, 1:-2:2] = -dt * delta * left_solute[1:]
        rhs_o = widths * oxygen
        rhs_o[0] += dt * supply_rate
        rhs_s = widths * solute
        state_trials = 0
        while True:
            matrix = base.copy()
            rhs = np.empty(2 * cell_count)
            rhs[0::2] = rhs_o
            rhs[1::2] = rhs_s
            sites = np.flatnonzero(precipitate)
            # Difference of the balances removes the unknown reaction rate.
            matrix[2, 2 * sites + 1] = -diag_s[sites]
            matrix[0, 2 * sites + 3] = dt * delta * right[sites]
            matrix[4, 2 * sites - 1] = dt * delta * left_solute[sites]
            rhs[2 * sites] -= rhs_s[sites]
            # The second row sets the exhausted reactant to zero.
            matrix[3, 2 * sites + 1] = 0.0
            matrix[1, 2 * sites + 3] = 0.0
            matrix[5, 2 * sites - 1] = 0.0
            rhs[2 * sites + 1] = 0.0
            empty = sites[oxygen_empty[sites]]
            full = sites[~oxygen_empty[sites]]
            matrix[4, 2 * empty] = 1.0
            matrix[3, 2 * full + 1] = 1.0
            answer = solve_banded((2, 3), matrix, rhs,
                                  overwrite_ab=True, overwrite_b=True,
                                  check_finite=False)
            solves += 1
            assert solves < 50000, "plane simulation did not finish"
            new_o, new_s = answer[0::2], answer[1::2]
            wrong = precipitate & np.where(oxygen_empty,
                                           new_s < -1e-12, new_o < -1e-12)
            if wrong.any():
                changes = np.flatnonzero(wrong)
                if state_trials > 10:
                    changes = changes[:1]
                oxygen_empty[changes] = ~oxygen_empty[changes]
                state_trials += 1
                assert state_trials < 300, "reactant states did not settle"
                continue
            product = (np.maximum(new_o, 0) / delta)**nu * new_s
            product[precipitate] = 0.0
            site = int(np.argmax(product))
            if product[site] > threshold:
                precipitate[site] = True
                oxygen_empty[site] = True
                state_trials = 0
                continue
            break
        retained = diag_s * new_s
        retained[1:] -= dt * delta * left_solute[1:] * new_s[:-1]
        retained[:-1] -= dt * delta * right[:-1] * new_s[1:]
        deposit[precipitate] += (rhs_s - retained)[precipitate]
        oxygen, solute = new_o.copy(), new_s.copy()
        time += dt
    return centres[precipitate], deposit[precipitate], time


def spacing_data(planes, lower=250, upper=950):
    positions = planes[(planes > lower) & (planes < upper)]
    assert len(positions) >= 6, "too few resolved planes"
    gaps = np.diff(positions)
    middles = (positions[1:] + positions[:-1]) / 2
    exponent = np.polyfit(np.log(middles), np.log(gaps), 1)[0]
    log_ratio = np.log(positions[-1] / positions[0]) / len(gaps)
    return exponent, log_ratio, gaps.mean(), len(positions)


def exhaustion_time():
    """Two-sided solute supply, constant total sink flux, D_B = v = 1."""
    h, dt, count = 0.05, 0.001, 600
    rate = dt / h**2
    matrix = np.zeros((3, count))
    matrix[0, 1:] = -rate
    matrix[2, :-1] = -rate
    matrix[1] = 1 + 2 * rate
    matrix[1, [0, -1]] = 1 + rate
    profile = np.ones(count)
    time, surface = 0.0, 1.0
    while surface > 0:
        previous = surface
        profile[0] -= dt / (2 * h)
        profile = solve_banded((1, 1), matrix, profile, check_finite=False)
        surface = profile[0] - h / 4
        time += dt
    return time - dt * (-surface) / (previous - surface)


sand_numeric = exhaustion_time()
assert abs(sand_numeric / np.pi - 1) < 0.01

coarse_planes, _, _ = grow_planes(kappa, 0.04)
planes, deposits, final_time = grow_planes(kappa, 0.02)
low_planes, _, _ = grow_planes(kappa / 10, 0.04)
_, coarse_g, _, _ = spacing_data(coarse_planes)
gap_exponent, g, _, plane_count = spacing_data(planes)
_, low_g, _, _ = spacing_data(low_planes)
assert abs(gap_exponent - 1) < 0.15
assert abs(coarse_g / g - 1) < 0.12
assert low_g < coarse_g

# Each plane's deposit is compared with the alloy width it collects from.
inner = np.flatnonzero((planes > 250) & (planes < 950))
cells = (planes[inner + 1] - planes[inner - 1]) / 2
deposit_exponent = np.polyfit(np.log(planes[inner]),
                              np.log(deposits[inner]), 1)[0]
collection_ratio = deposits[inner].sum() / cells.sum()
assert abs(deposit_exponent - 1) < 0.20
assert abs(collection_ratio - 1) < 0.12

# Continuous moving-front similarity solution, including solute enrichment.
def front_balance(value):
    oxygen_side = np.exp(-value**2) / (demand * erf(value))
    return oxygen_side - np.sqrt(delta) / erfcx(value / np.sqrt(delta))


front_constant = brentq(front_balance, 1e-4, 1.0)
wagner_uptake = (2 * np.sqrt(delta * final_time / np.pi)
                 / erfcx(front_constant / np.sqrt(delta)))
uptake_ratio = deposits.sum() / wagner_uptake
assert abs(uptake_ratio - 1) < 0.10

# Constant front speed removes slowing but leaves the nucleation rule intact.
fast_planes, _, _ = grow_planes(kappa, 0.04, delta / 14)
slow_planes, _, _ = grow_planes(kappa, 0.04, delta / 28)
constant_exponent, _, fast_gap, _ = spacing_data(fast_planes, 300, 1000)
_, _, slow_gap, _ = spacing_data(slow_planes, 300, 1000)
assert abs(constant_exponent) < 0.20
assert abs(slow_gap / fast_gap / 2 - 1) < 0.15

spacing_factor = g / local_length_ratio
assert 0.5 < spacing_factor / np.pi < 2.0
oxide_fraction = c_B0 * volume_oxide / volume_metal
radius_factor = g * (3 * oxide_fraction / (4 * np.pi))**(1 / 3)

# Roughly size the finite-rate nucleation correction. The power is a secant
# over a decade of threshold from coarse time steps. It lies below the local
# slope, so the correction to the radius exponent is somewhat understated.
thermal_energy = Boltzmann * temperature / elementary_charge      # eV
interface_ev = interface_energy * 1e-18 / elementary_charge       # eV/nm^2
log_supersaturation = np.log(K_threshold / K_solubility)
driving_density = thermal_energy * log_supersaturation / volume_oxide
critical_radius = 2 * interface_ev / driving_density             # nm
barrier = (16 * np.pi * interface_ev**3
           / (3 * driving_density**2 * thermal_energy))
threshold_power = np.log(coarse_g / low_g) / np.log(10)
corrected_exponent = (1 - 5 * threshold_power * log_supersaturation
                      / (2 * barrier))

reference_depth = 100.0          # um
reference_radius = radius_factor * reference_depth
reference_gap = g * reference_depth
reference_time = reference_depth**2 / (4 * front_constant**2 * D_O)
front_speed = reference_depth / (2 * reference_time)
dwell_time = reference_gap / front_speed
site_density = c_B0 / volume_metal * 1e9                         # um^-3
jump_rate = D_B / (volume_metal**(2 / 3) * 1e-6)                # s^-1
log_attempts = np.log(site_density * reference_gap**3
                      * jump_rate * dwell_time)

# Ripening is evaluated at the threshold oxygen fraction for full solute.
# It is faster at the lower oxygen levels near a starved plane, but still
# negligible there.
threshold_oxygen = (K_threshold / c_B0)**(1 / nu)
residual_solute = K_solubility / threshold_oxygen**nu
capillary_length = (2 * interface_ev * volume_oxide
                    / thermal_energy * 1e-3)                    # um
ripening_volume = (4 / 9 * capillary_length * D_B * residual_solute
                   * volume_oxide / volume_metal * reference_time)
ripening_ratio = ripening_volume / reference_radius**3
blocking_loss = 1 - (1 - oxide_fraction) / (1 + oxide_fraction / 2)

print(f"Temperature: {temperature:.0f} K")
print(f"Oxygen diffusivity: {D_O:.0f} um^2/s")
print(f"Solute diffusivity: {D_B:.2f} um^2/s")
print(f"Surface oxygen fraction: {c_S:.1e}")
print(f"Initial solute fraction: {c_B0:.3f}")
print(f"Oxygen atoms per solute atom: {nu}")
print(f"Threshold product: {K_threshold:.1e} (fractions)")
print(f"Solubility product: {K_solubility:.1e} (fractions)")
print(f"Oxide volume per unit: {volume_oxide:.3f} nm^3")
print(f"Metal volume per atom: {volume_metal:.3f} nm^3")
print(f"Interface energy: {interface_energy:.2f} J/m^2")
print(f"Diffusivity ratio D_B/D_O: {delta:.1e}")
print(f"Local length / depth: {local_length_ratio:.4f}")
print(f"Scaled threshold kappa: {kappa:.3f}")
print(f"Threshold oxygen fraction at full solute: {threshold_oxygen:.2e}")
print(f"Exhaustion time, numerical: {sand_numeric:.4f} D_B/v^2")
print(f"Exhaustion time, formula: {np.pi:.4f} D_B/v^2")
print(f"Resolved planes in fit: {plane_count}")
print(f"Spacing exponent, slowing front: {gap_exponent:.3f}")
print(f"Deposit exponent, slowing front: {deposit_exponent:.3f}")
print(f"Spacing exponent, constant speed: {constant_exponent:.3f}")
print(f"Gap ratio after halving speed: {slow_gap / fast_gap:.3f}")
print(f"Mean log depth ratio g: {g:.4f}")
print(f"Same g with doubled time step: {coarse_g:.4f}")
print(f"g at one tenth threshold: {low_g:.4f}")
print(f"Mean successive-depth ratio q: {np.exp(g):.4f}")
print(f"Spacing factor lambda: {spacing_factor:.3f}")
print(f"Deposit / original solute in cells: {collection_ratio:.3f}")
print(f"Simulated / Wagner total uptake: {uptake_ratio:.3f}")
print(f"Wagner front constant: {front_constant:.5f}")
print(f"Oxide volume fraction: {oxide_fraction:.3f}")
print(f"Radius / depth: {radius_factor:.5f}")
for depth in (20.0, 50.0, 100.0, 200.0):
    gap = g * depth
    radius = radius_factor * depth
    exposure = depth**2 / (4 * front_constant**2 * D_O)
    print(f"Depth {depth:.0f} um: gap {gap:.3f} um, radius {radius:.3f} um")
    print(f"  time {exposure:.1f} s, density {gap**-3:.3e} um^-3")
print(f"Front speed at 100 um: {front_speed:.4f} um/s")
print(f"Time between events at 100 um: {dwell_time:.1f} s")
print(f"Critical nucleus radius: {critical_radius:.3f} nm")
print(f"Nucleation barrier: {barrier:.1f} kT")
print(f"Log attempts per cell and event: {log_attempts:.1f}")
print(f"Coarse secant power s in g proportional to K*^s: {threshold_power:.3f}")
print(f"Radius exponent from this secant, slightly high: {corrected_exponent:.3f}")
print(f"Ripening volume / particle r^3 at 100 um: {ripening_ratio:.2e}")
print(f"Oxygen diffusivity loss by blocking: {100 * blocking_loss:.1f} %")
print("all assertions hold")
```

Output:

```
Temperature: 1200 K
Oxygen diffusivity: 1500 um^2/s
Solute diffusivity: 0.30 um^2/s
Surface oxygen fraction: 1.0e-04
Initial solute fraction: 0.010
Oxygen atoms per solute atom: 2
Threshold product: 1.0e-12 (fractions)
Solubility product: 1.0e-16 (fractions)
Oxide volume per unit: 0.048 nm^3
Metal volume per atom: 0.012 nm^3
Interface energy: 0.75 J/m^2
Diffusivity ratio D_B/D_O: 2.0e-04
Local length / depth: 0.0400
Scaled threshold kappa: 6.250
Threshold oxygen fraction at full solute: 1.00e-05
Exhaustion time, numerical: 3.1415 D_B/v^2
Exhaustion time, formula: 3.1416 D_B/v^2
Resolved planes in fit: 10
Spacing exponent, slowing front: 1.002
Deposit exponent, slowing front: 0.984
Spacing exponent, constant speed: 0.053
Gap ratio after halving speed: 1.875
Mean log depth ratio g: 0.1402
Same g with doubled time step: 0.1431
g at one tenth threshold: 0.1122
Mean successive-depth ratio q: 1.1505
Spacing factor lambda: 3.505
Deposit / original solute in cells: 1.027
Simulated / Wagner total uptake: 0.996
Wagner front constant: 0.04902
Oxide volume fraction: 0.040
Radius / depth: 0.02974
Depth 20 um: gap 2.804 um, radius 0.595 um
  time 27.7 s, density 4.537e-02 um^-3
Depth 50 um: gap 7.009 um, radius 1.487 um
  time 173.4 s, density 2.904e-03 um^-3
Depth 100 um: gap 14.019 um, radius 2.974 um
  time 693.6 s, density 3.630e-04 um^-3
Depth 200 um: gap 28.037 um, radius 5.948 um
  time 2774.3 s, density 4.537e-05 um^-3
Front speed at 100 um: 0.0721 um/s
Time between events at 100 um: 194.5 s
Critical nucleus radius: 0.472 nm
Nucleation barrier: 42.2 kT
Log attempts per cell and event: 49.3
Coarse secant power s in g proportional to K*^s: 0.106
Radius exponent from this secant, slightly high: 0.942
Ripening volume / particle r^3 at 100 um: 6.11e-08
Oxygen diffusivity loss by blocking: 5.9 %
all assertions hold
```
